# How many silicon atoms can one message-passing atomic energy depend on?: a program that tests the result

```python
# RESULT UNDER TEST
# A message-passing potential with L layers and neighbour cutoff r_c gives an
# atomic energy that depends only on atoms within L hops, hence within L*r_c.
# For silicon, L = 3 and r_c = 5 angstrom, that sphere holds about
#     N = (8/a^3) * (4 pi/3) * (L r_c)^3  ~ 700 atoms  (central atom included).
# In the undistorted lattice fewer atoms are reachable by actual hops.
# a: cubic lattice parameter; hop: a pair of atoms closer than r_c.
# All lengths are in angstrom.
import numpy as np
from scipy.constants import physical_constants, angstrom
from scipy.sparse import coo_matrix
from scipy.spatial import cKDTree

a = physical_constants["lattice parameter of silicon"][0] / angstrom
cutoff = 5.0
layers = 3
radius = layers * cutoff
density = 8 / a**3


def diamond_cluster(max_radius):
    """Diamond-lattice sites around an atom at the origin, nearest first."""
    m = int(np.ceil(max_radius / a)) + 1
    cells = np.array([(i, j, k) for i in range(-m, m + 1)
                      for j in range(-m, m + 1) for k in range(-m, m + 1)])
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([fcc, fcc + 0.25])
    sites = a * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
    dist = np.linalg.norm(sites, axis=1)
    keep = dist < max_radius
    return sites[keep][np.argsort(dist[keep], kind="stable")]


def directed_edges(positions, r_c):
    pairs = cKDTree(positions).query_pairs(r_c, output_type="ndarray")
    return (np.concatenate([pairs[:, 0], pairs[:, 1]]),
            np.concatenate([pairs[:, 1], pairs[:, 0]]))


def reachable(positions, r_c, hops):
    """Mask of atoms joined to atom 0 by at most the given number of hops."""
    src, dst = directed_edges(positions, r_c)
    n = len(positions)
    graph = coo_matrix((np.ones(len(src)), (dst, src)), shape=(n, n)).tocsr()
    mask = np.zeros(n, dtype=bool)
    mask[0] = True
    for _ in range(hops):
        mask = mask | (graph @ mask.astype(float) > 0)
    return mask


def continuum_count(r):
    return density * 4 * np.pi / 3 * r**3


# ---- sphere estimate against the explicit lattice count
big = diamond_cluster(32.0)
big_dist = np.linalg.norm(big, axis=1)
estimate = continuum_count(radius)
explicit = int(np.sum(big_dist < radius))
assert abs(explicit / estimate - 1) < 0.05   # surface graininess of the lattice
print(f"Lattice parameter of silicon: {a:.4f} angstrom")
print(f"Cutoff: {cutoff:.1f} angstrom; layers: {layers}")
print(f"Largest possible range: {radius:.1f} angstrom")
print(f"Atomic density: {density:.5f} atoms per cubic angstrom")
print(f"Sphere volume: {4*np.pi/3*radius**3:.0f} cubic angstrom")
print(f"Continuum estimate of atoms in sphere: {estimate:.1f}")
print(f"Explicit lattice count in sphere: {explicit}")

# ---- neighbour shells, found by counting, against the shell formulas
shell_r, shell_n = np.unique(np.round(big_dist[1:60], 6), return_counts=True)
shell_formula = a * np.array([np.sqrt(3)/4, 1/np.sqrt(2), np.sqrt(11)/4, 1.0])
assert np.allclose(shell_r[:4], shell_formula, atol=2e-6)
assert list(shell_n[:4]) == [4, 12, 12, 6]
for s in range(4):
    print(f"Neighbour shell {s+1}: {shell_n[s]} atoms at {shell_r[s]:.3f} angstrom")
longest_hop = shell_r[shell_r < cutoff].max()


def reversed_members(shell):
    vectors = big[np.abs(big_dist - shell_r[shell]) < 1e-4]
    gaps = np.linalg.norm(vectors[:, None] + vectors[None, :], axis=2)
    return int(np.sum(gaps.min(axis=1) < 1e-6))


assert reversed_members(1) == 12
assert reversed_members(2) == 0
print(f"Third-shell vectors whose reverse is in the shell: {reversed_members(2)}")

# ---- atoms actually reachable by hops in the undistorted crystal
hop_count = {}
for hops in (1, 2, 3, 6):
    mask = reachable(big, cutoff, hops)
    hop_count[hops] = int(mask.sum())
    in_ball = int(np.sum(big_dist < hops * cutoff))
    far = big_dist[mask].max()
    assert far < hops * cutoff and hop_count[hops] <= in_ball
    if hops > 1:
        assert far < hops * longest_hop - 1e-6
    print(f"{hops} hops: {hop_count[hops]} atoms reached, farthest {far:.2f} "
          f"angstrom; sphere of {hops*cutoff:.0f} angstrom holds {in_ball}")
assert hop_count[1] == 29
reached_static = hop_count[layers]
assert reached_static < explicit
equal_radius = (3 * reached_static / (4 * np.pi * density))**(1/3)
print(f"Three longest hops end to end: {layers*longest_hop:.2f} angstrom")
print(f"Reached fraction of the sphere count: {reached_static/explicit:.3f}")
print(f"Radius of sphere with the reached count: {equal_radius:.2f} angstrom")

for r_c in (4.0, 4.6, 5.0, 5.5, 6.0):
    n_hop = int(reachable(big, r_c, layers).sum())
    n_ball = int(np.sum(big_dist < layers * r_c))
    assert n_hop <= n_ball
    print(f"Cutoff {r_c:.1f} angstrom: {n_hop} reached in 3 hops, "
          f"{n_ball} in sphere")

# ---- a working nonlinear network: displace each atom, watch energy of atom 0
sites = diamond_cluster(18.0)
site_dist = np.linalg.norm(sites, axis=1)
n_sites = len(sites)
src, dst = directed_edges(sites, cutoff)


def central_energy(positions):
    # The small displacements used here neither make nor break any hop.
    d = np.sqrt(np.sum((positions[src] - positions[dst])**2, axis=1))
    weight = (1 - (d / cutoff)**2)**2
    feature = np.ones(n_sites)
    for _ in range(layers):
        total = np.bincount(dst, weight * feature[src], minlength=n_sites)
        feature = np.tanh(0.2 * total)
    return feature[0]


reference = central_energy(sites)
shift = np.array([0.011, 0.017, 0.023])
response = np.zeros(n_sites)
for k in range(n_sites):
    moved = sites.copy()
    moved[k] += shift
    response[k] = abs(central_energy(moved) - reference)
static_mask = reachable(sites, cutoff, layers)
assert np.array_equal(response > 0, static_mask)
print(f"Toy network: atoms that change the central energy: "
      f"{int(np.sum(response > 0))} of {n_sites} displaced")
others = response[1:].sum()
for low, high in ((0, 5), (5, 10), (10, 15)):
    part = (site_dist > low) & (site_dist <= high)
    print(f"Toy network: response share from {low} to {high} angstrom: "
          f"{100*response[part].sum()/others:.4f} %")

# ---- unreached sites in the sphere become reachable when two atoms move
site_tree = cKDTree(sites)
unreached = np.where((site_dist < radius) & ~static_mask)[0]
largest_move = 0.0
for k in unreached:
    first_point, second_point = sites[k] / 3, 2 * sites[k] / 3
    first = site_tree.query(first_point)[1]
    near = site_tree.query(second_point, k=2)[1]
    second = near[0] if near[0] != first else near[1]
    assert 0 not in (first, second) and k not in (first, second)
    moved = sites.copy()
    moved[first], moved[second] = first_point, second_point
    assert reachable(moved, cutoff, layers)[k]
    largest_move = max(largest_move,
                       np.linalg.norm(sites[first] - first_point),
                       np.linalg.norm(sites[second] - second_point))
print(f"Sites in sphere unreached in ideal lattice: {len(unreached)}")
print(f"All of them opened by moving two atoms; largest move used: "
      f"{largest_move:.2f} angstrom")

# ---- range of a force: chain with spacing 1 and nearest-neighbour hops
chain = np.arange(-12, 13) + 0.03 * np.sin(np.arange(25.0)**2)
middle = 12


def chain_force(x):
    step = 1e-30                       # complex-step derivative
    z = x.astype(complex)
    z[middle] += 1j * step
    diff = z[:, None] - z[None, :]
    d = np.sqrt(diff * diff)
    linked = (d.real < 1.5) & ~np.eye(len(x), dtype=bool)
    weight = np.where(linked, (1 - (d / 1.5)**2)**2, 0)
    feature = np.ones(len(x), dtype=complex)
    for _ in range(layers):
        feature = np.tanh(0.3 * (weight * feature[None, :]).sum(axis=1))
    return -feature.sum().imag / step


base_force = chain_force(chain)
force_range = 0
for k in range(1, 11):
    moved = chain.copy()
    moved[middle + k] += 0.05
    if abs(chain_force(moved) - base_force) > 1e-13:
        force_range = k
assert force_range == 2 * layers
print(f"Chain model: force depends on atoms up to {force_range} hops away")

# ---- neglected effects: vibration and thermal expansion
rng = np.random.default_rng(7)
samples = 40
rms_300 = 0.08                         # rough value per axis
for temperature in (300, 1200):
    rms = rms_300 * np.sqrt(temperature / 300)
    counts = []
    ever = np.zeros(n_sites, dtype=bool)
    for _ in range(samples):
        vibrating = sites + rng.normal(0, rms, sites.shape)
        mask = reachable(vibrating, cutoff, layers)
        reach = np.linalg.norm(vibrating[mask] - vibrating[0], axis=1).max()
        assert reach < radius
        counts.append(mask.sum())
        ever |= mask
    mean = np.mean(counts)
    error = np.std(counts, ddof=1) / np.sqrt(samples)
    if temperature == 300:
        assert abs(mean / reached_static - 1) < 0.05
    print(f"{temperature} K, rms {rms:.2f} angstrom per axis: mean reached "
          f"{mean:.1f} +/- {error:.1f}; in any of {samples} samples {ever.sum()}")
expansion = 4e-6                       # rough linear coefficient per K
change = estimate * ((1 + expansion * 900)**-3 - 1)
print(f"Expansion from 300 to 1200 K (rough {expansion:.0e} per K): "
      f"{change:.1f} atoms in the continuum estimate")

print("finished without a failed check")
```

It prints:

```
Lattice parameter of silicon: 5.4310 angstrom
Cutoff: 5.0 angstrom; layers: 3
Largest possible range: 15.0 angstrom
Atomic density: 0.04994 atoms per cubic angstrom
Sphere volume: 14137 cubic angstrom
Continuum estimate of atoms in sphere: 706.0
Explicit lattice count in sphere: 705
Neighbour shell 1: 4 atoms at 2.352 angstrom
Neighbour shell 2: 12 atoms at 3.840 angstrom
Neighbour shell 3: 12 atoms at 4.503 angstrom
Neighbour shell 4: 6 atoms at 5.431 angstrom
Third-shell vectors whose reverse is in the shell: 0
1 hops: 29 atoms reached, farthest 4.50 angstrom; sphere of 5 angstrom holds 29
2 hops: 147 atoms reached, farthest 8.59 angstrom; sphere of 10 angstrom holds 191
3 hops: 413 atoms reached, farthest 12.95 angstrom; sphere of 15 angstrom holds 705
6 hops: 2721 atoms reached, farthest 25.76 angstrom; sphere of 30 angstrom holds 5707
Three longest hops end to end: 13.51 angstrom
Reached fraction of the sphere count: 0.586
Radius of sphere with the reached count: 12.55 angstrom
Cutoff 4.0 angstrom: 239 reached in 3 hops, 357 in sphere
Cutoff 4.6 angstrom: 413 reached in 3 hops, 525 in sphere
Cutoff 5.0 angstrom: 413 reached in 3 hops, 705 in sphere
Cutoff 5.5 angstrom: 455 reached in 3 hops, 943 in sphere
Cutoff 6.0 angstrom: 867 reached in 3 hops, 1207 in sphere
Toy network: atoms that change the central energy: 413 of 1207 displaced
Toy network: response share from 0 to 5 angstrom: 75.8962 %
Toy network: response share from 5 to 10 angstrom: 23.4564 %
Toy network: response share from 10 to 15 angstrom: 0.6473 %
Sites in sphere unreached in ideal lattice: 292
All of them opened by moving two atoms; largest move used: 2.35 angstrom
Chain model: force depends on atoms up to 6 hops away
300 K, rms 0.08 angstrom per axis: mean reached 413.0 +/- 0.0; in any of 40 samples 413
1200 K, rms 0.16 angstrom per axis: mean reached 413.4 +/- 0.4; in any of 40 samples 437
Expansion from 300 to 1200 K (rough 4e-06 per K): -7.6 atoms in the continuum estimate
finished without a failed check
```
